# The Largest Silicon Hemisphere a Discharging Oxide Capacitor Can Melt

A silicon capacitor with a thin oxide is charged to 4 V when its oxide breaks down at one point. Charge stored over the whole electrode now runs through a spot far smaller than the capacitor. The silicon below may be damaged, and one asks whether the stored energy alone could have melted a region of the size seen. For a total capacitance of 10 pF the energy budget permits a molten hemisphere of radius about 175 nm; the small corrections listed below could raise this by about 6% if all acted together. This is a ceiling: heat flow and resistance elsewhere in the circuit can put the actual melt well below it.

## The estimate on one line of arithmetic

The stored energy is

$$E=\tfrac12 CV^2=\tfrac12(10\ \mathrm{pF})(4\ \mathrm V)^2=80\ \mathrm{pJ},$$

or about $5\times10^8$ eV. Heating a silicon atom from room temperature and melting it costs roughly 1 eV, so some $5\times10^8$ atoms can be melted. At $5\times10^{22}$ atoms per cm³ each occupies 0.02 nm³, and together they fill $10^7$ nm³. A hemisphere has volume $2\pi r^3/3\approx2.1r^3$, hence $r^3\approx4.8\times10^6$ nm³ and $r\approx170$ nm.

The cube root makes the estimate robust. What needs care is the price per atom, the sense in which the radius is a maximum, and the meaning of "adiabatic" for so small a volume.

## The energy available

Let $v(t)$ be the capacitor voltage and $I$ the current leaving it, so that $I=-C\,dv/dt$ with $C$ taken as constant. In an oxide-on-silicon capacitor $C$ varies with voltage but stays below the oxide capacitance, so that value keeps the result a ceiling; a capacitance measured at zero bias understates the energy. With an n+ gate and $4\times10^{18}$ dopants per cm³ the shortfall is up to about 10% on n-type and about 40% on p-type silicon, and on p-type silicon with $10^{17}$ per cm³ it approaches 90%. If no supply recharges the capacitor, the energy released while $v$ falls from $V$ to a final value $V_h$ is

$$\int vI\,dt=-C\int_V^{V_h}v\,dv=\tfrac12C\left(V^2-V_h^2\right).$$

The current–voltage law of the spot has dropped out; it sets the duration of the discharge but not the energy. Complete discharge, $V_h=0$, gives the largest value, $E=CV^2/2$. If the spot stopped conducting at 1 V, the energy would be multiplied by $15/16$.

An attached supply changes the energy budget. A current of 1 mA at 4 V delivers 4 mW, and thus another 80 pJ in 20 ns. By the power ceiling derived later, however, 4 mW alone sustains a melt of only about 8 nm within the diffusion law, or roughly 15 to 23 nm once the finite speed of the lattice vibrations is allowed for; holding 175 nm molten takes about 20 mA. The ceiling below applies to an isolated capacitor, with every connected capacitance, such as that of a cable, counted in $C$. Isolation is meant on the time scale of the discharge. At 9.5 to 10 MV/cm a Fowler–Nordheim estimate (barrier 3.1 eV, oxide mass 0.42 to 0.5 electron masses) gives a leakage of 1 to 40 nA, which drains 5% of the voltage in 0.1 to 5 ms. A supply therefore normally stays connected until breakdown, and the ceiling applies if what it delivers during the discharge is small against 80 pJ.

## The price of melting

Take the initial temperature $T_0=300$ K, the melting temperature $T_m=1700$ K and the latent heat $L=0.52$ eV per atom. The last two are rough values. A classical harmonic solid has three vibrational modes per atom, each with mean energy $k_BT$, so its heat capacity is $3k_B$ per atom. The price is therefore

$$\varepsilon=3k_B(T_m-T_0)+L=0.362+0.52=0.882\ \mathrm{eV}.$$

Quantum mechanics reduces the first term, because the stiffest modes are not fully excited at 300 K. In the Debye model, with Debye temperature $\theta$ and $X=\theta/T$, the thermal energy per atom is

$$U(T)=\frac{9k_BT}{X^3}\int_0^X\frac{x^3\,dx}{e^x-1}.$$

For small $x$ the integrand is $x^2-x^3/2+x^4/12-\dots$, whose integral is $X^3/3-X^4/8+X^5/60-\dots$. Hence

$$U(T)=3k_B\left(T-\frac{3\theta}{8}+\frac{\theta^2}{20T}-\dots\right).$$

The constant cancels in the difference between two temperatures:

$$U(T_m)-U(T_0)\approx3k_B\left[T_m-T_0-\frac{\theta^2}{20}\left(\frac1{T_0}-\frac1{T_m}\right)\right].$$

With a rough $\theta=640$ K the correction is 56 K out of 1400 K, or 4%. The full Debye integral gives 0.348 eV instead of 0.362 eV. In the other direction, the heat capacity of a real solid can rise above $3k_B$ near melting, since its vibrations are not harmonic. A 10% increase in the sensible heat will serve as a trial size for that effect.

Multiplying by the atom density $n=5.0\times10^{22}$ cm⁻³ gives the price per volume of original solid:

$$u_m=n\varepsilon=2.90+4.17=7.07\ \mathrm{kJ/cm^3}.$$

The terms are the sensible heat $u_s$ and the latent heat $u_L$. Melting costs more than the whole climb to the melting point. Because $n$ belongs to the cold solid, the radius found below measures the silicon before it melts and changes density. Mechanical work is left out. The liquid is about 9% denser than the cold solid; if the surrounding solid held it clamped, the elastic energy would add 1 to 2% to $u_m$ and lower the radius by about 0.5%.

## Why the radius is a maximum

Let $h(\mathbf r)$ be the heat per volume held by the silicon at some instant, counted from its state at 300 K. If thermoelectric effects are ignored, no part is colder than it began, so $h\ge0$ everywhere. Peltier transport, about 0.1 to 0.15 eV per electron in heavily doped silicon when phonon drag is left out, could move some 4 to 6 pJ from cold regions far from the spot and loosen the bound below by about 2% in radius. Wherever the silicon is fully liquid and not undercooled, $h\ge u_m$; liquid undercooled by 300 K would hold less heat and loosen the bound below by about 3% in radius. If the liquid has volume $\Omega$, then

$$E\ \ge\ \int h\,d^3r\ \ge\ \int_\Omega h\,d^3r\ \ge\ u_m\Omega .$$

The first inequality allows for energy dissipated elsewhere or not yet released. The second discards heat in silicon that is not liquid. The third discards superheat of the liquid. Equality requires all the energy to be inside, liquid just at the melting point, and silicon at 300 K immediately outside. That is the adiabatic ideal.

For a hemisphere with its flat face at the oxide, $\Omega=2\pi r^3/3$. Therefore

$$\frac{2\pi}{3}r^3u_m\le\frac12CV^2
\quad\Longrightarrow\quad
r\le r_{\max}=\left(\frac{3CV^2}{4\pi u_m}\right)^{1/3}.$$

The numbers give

$$\Omega_{\max}=\frac{80\ \mathrm{pJ}}{7.07\ \mathrm{kJ/cm^3}}=0.0113\ \mathrm{\mu m^3},\qquad
r_{\max}=\left(\frac{3\,\Omega_{\max}}{2\pi}\right)^{1/3}=175.5\ \mathrm{nm}.$$

About $5.7\times10^8$ atoms are melted. To obtain 170 nm one needs $u_m=7.78$ kJ/cm³, 10% above the value used, so the two radii agree within the accuracy of rough material data.

The continuum geometry was tested by counting atoms. In a half-infinite diamond lattice, atoms were paid for one at a time, nearest to the spot first, with the energy reduced by $10^4$. The radius reached, multiplied by $10^{4/3}$, was again 175.5 nm with the surface plane half a layer spacing above the first (001) atomic layer; shifting that plane by half a spacing either way moves it by 0.7 nm. This checks the geometry and the scaling, not the silicon data.

The argument bounds the volume that is liquid at one instant, whatever its shape. It bounds a radius once the shape is chosen. The same volume drawn into a cylinder of radius 50 nm would be

$$\frac{1.13\times10^7\ \mathrm{nm^3}}{\pi(50\ \mathrm{nm})^2}\approx1.4\times10^3\ \mathrm{nm}$$

long. A damage mark deeper than 175 nm therefore does not by itself violate the energy budget; its volume must be compared.

Nor is every heated region a melted one. If the latent heat is not paid, the same energy can bring a hemisphere of radius

$$r_{\max}\left(\frac{u_m}{u_s}\right)^{1/3}=236\ \mathrm{nm}$$

to the melting point while it remains solid. Changes in the solid that need high temperature but no melting could thus extend beyond $r_{\max}$, but only if they are very fast: the silicon stays hot for a few nanoseconds at most, and near the melting point boron or phosphorus diffuses only about 0.002 nm in a nanosecond.

## How the inputs move the ceiling

Taking the logarithm of $r_{\max}$ and differentiating gives, for small changes,

$$\frac{\delta r_{\max}}{r_{\max}}=\frac13\left(\frac{\delta C}{C}+2\frac{\delta V}{V}-\frac{\delta u_m}{u_m}\right).$$

The Debye heat raises the radius from 175.5 to 176.4 nm. Increasing the classical sensible heat by 10% lowers it to 173 nm, and leaving 1 V on the capacitor lowers it to 172 nm. Each change is made alone. If half the energy goes elsewhere, for instance into equal heating of a silicon gate above the oxide, the radius falls by $2^{-1/3}$ to 139 nm.

At fixed voltage and material data, a capacitance of 10 fF, a thousand times smaller, gives a radius ten times smaller, about 18 nm. A smaller hemisphere also keeps its heat for a shorter time, as discussed next.

## How long the hemisphere stays adiabatic

Suppose a hemisphere of radius $a$ is suddenly and uniformly hot, under a plane that passes no heat. Reflection in the plane turns it into a full ball in an infinite medium with the same fractional loss. Let the diffusivity $D$ be constant and ignore latent heat for the moment.

Diffusion for a time $t$ displaces each element of heat by a random vector of length $d$, with probability density $(4\pi Dt)^{-3/2}e^{-d^2/4Dt}$ in space. Heat remains inside if its displaced position is still in the ball. For a given displacement, the retained fraction is the overlap of the ball with a copy shifted by $d$. For $d\le2a$ this overlap consists of two spherical caps of height $\eta=a-d/2$, each of volume $\pi\eta^2(3a-\eta)/3$. Thus

$$\frac{\text{overlap}}{4\pi a^3/3}
=\frac{1}{2a^3}\left(a-\frac d2\right)^2\left(2a+\frac d2\right)
=1-\frac{3d}{4a}+\frac{d^3}{16a^3}.$$

The mean values over the Gaussian are

$$\langle d\rangle=\frac{4\pi}{(4\pi Dt)^{3/2}}\int_0^\infty d^{\,3}e^{-d^2/4Dt}\,\mathrm dd
=\frac{4\pi\cdot8(Dt)^2}{(4\pi Dt)^{3/2}}=4\sqrt{\frac{Dt}{\pi}},$$

$$\langle d^3\rangle=\frac{4\pi\cdot64(Dt)^3}{(4\pi Dt)^{3/2}}=\frac{32(Dt)^{3/2}}{\sqrt\pi}.$$

With $s=\sqrt{Dt}/a$, the fraction of heat lost is

$$F=\frac{3\langle d\rangle}{4a}-\frac{\langle d^3\rangle}{16a^3}=\frac{3s-2s^3}{\sqrt\pi}.$$

Using the overlap polynomial beyond $d=2a$ introduces an error governed by $e^{-1/s^2}$, negligible for small $s$. At $s=0.2$ the formula gives $F=0.3295$; a direct finite-volume diffusion calculation gave 0.3292.

A 10% loss needs $s\approx0.1\sqrt\pi/3=0.059$. For $a=175$ nm this means $\sqrt{Dt}\approx10$ nm: heat has to travel a small part of the radius, because much of a ball's volume lies near its surface. The rough diffusivity of solid silicon is 0.72 cm²/s at 300 K and 0.13 cm²/s at melting in the present model. The corresponding times are 1.5 ps and 8 ps. They set a scale rather than a precise limit, since the real problem has both diffusivities and a latent heat.

The diffusion law itself is strained at this size. Heat in solid silicon is carried mainly by lattice vibrations, and kinetic theory relates their speed $c$ and mean free path $\ell$ to the diffusivity by $D=c\ell/3$. With a rough $c=6$ km/s, $\ell$ is about 36 nm at 300 K and 6 nm at melting, which is not small compared with 10 nm. This gives every mode the speed of sound; with the slow optical and zone-edge modes of the real spectrum, the same conductivity implies $\ell$ of roughly 90 to 130 nm at 300 K, comparable with the hemisphere itself. The real loss can then be slower than the formula says; indeed 10 nm in 1.5 ps is about 7 km/s, already above $c$, so the shorter of the two times is too short. With the real spectrum, even vibrations leaving without scattering need about 8 to 11 ps to remove 10% of the heat, so the longer time is itself a lower limit. Within the diffusion law $t\propto a^2$ at fixed $D$ and fixed loss, but this scaling cannot be carried down to a hemisphere of 18 nm: with either diffusivity, heat would have to travel 1 nm faster than the vibrations that carry it.

## Discharge through a finite resistance

For a constant resistance $R$, $v=Ve^{-t/RC}$. The energy delivered by time $t$ is

$$E(t)=\int_0^t\frac{V^2}{R}e^{-2t'/RC}\,dt'
=\frac{CV^2}{2}\left(1-e^{-2t/RC}\right).$$

With 10 pF, a resistance of 1 ohm already gives $RC=10$ ps, similar to the time for noticeable heat loss. In the diffusion model, the adiabatic ideal thus calls for a total resistance below about an ohm.

To see the loss, all of $E(t)$ was deposited uniformly in a source hemisphere, and the heat equation with melting was solved. The solid conductivity was taken as $k=k_0T_0/T$, with $k_0=150$ W/(m K), and the liquid conductivity as 50 W/(m K), both rough. The plane was insulating. A 4 nm oxide is not: it passes 2 to $3.5\times10^8$ W/(m² K), and loss into a 200 nm silicon gate would lower the 10 ohm entry below by about 2% and the 100 ohm entry by about 10%. Eight source radii, from 0.3 to 1.0 times $r_{\max}$ in steps of 0.1, were tried over a time $3RC$, after which $e^{-6}$, or 0.25%, of the energy is still undelivered. The melt radius below is that of a hemisphere with the same liquid volume, at its largest, for the best source tried.

| $R$ (ohm) | $RC$ (ps) | melt radius (nm) | source radius (nm) | peak $T$ (K) |
|---:|---:|---:|---:|---:|
| 0.01 | 0.1 | 174 | 175 | 1700 |
| 1 | 10 | 161 | 175 | 1700 |
| 10 | 100 | 139 | 140 | 3900 |
| 100 | 1000 | 97 | 53 | 7700 |

The first row is an artificial limit that shows the ceiling being approached. In the first two rows the temperature stays at the melting point and the source is only partly melted, so the radius counts a liquid fraction rather than a fully molten hemisphere. That plateau comes from the model, which melts silicon the instant it reaches $T_m$. Real melting needs superheat: with a rough front speed of 0.07 to 0.3 m/s per kelvin of superheat and bulk melting assumed above 2200 K, the solid heats to that threshold and the radii for 1 to 100 ohm fall by up to 6%. None of the sources gave a melt radius above $r_{\max}$ at any of the four resistances. At 100 ohm the liquid volume is $(97/175)^3\approx0.17$ of the ideal, although all the energy still enters the source.

The last two rows need caution. Silicon boils at roughly 3500 K, and the model contains no boiling, so their peak temperatures lie outside its validity. Moreover, the best source at 100 ohm is the smallest one tried, so 97 nm is not shown to be the optimum even within the model. These rows indicate the size of the heat loss; they do not predict a crater.

## The slow limit: power instead of energy

For a slow discharge the available power imposes a second ceiling. Define the heat-flow potential

$$\Theta(T)=\int_{T_0}^{T}k(T')\,dT',\qquad
\Theta_m=k_0T_0\ln\frac{T_m}{T_0}=7.8\times10^4\ \mathrm{W/m}.$$

In a steady state with total power $P$ distributed with radial symmetry about the spot, the heat crossing a hemisphere of radius $r$ is the power $P(r)\le P$ generated inside it. Since $-2\pi r^2\,d\Theta/dr=P(r)$ and $\Theta$ vanishes far away,

$$\Theta(r)=\int_r^\infty\frac{P(r')}{2\pi r'^2}\,dr'\le\frac{P}{2\pi r}.$$

The discharge power never exceeds its initial value $V^2/R$. Let the heating keep a fixed, radially symmetric pattern in space while its strength varies. The symmetry matters: a filament 100 nm long and 5 nm in radius carrying 16 mW melts along its axis to about 95 nm in the steady state, where the symmetric bound gives 33 nm. In this heat-conduction model, adding power cannot lower a temperature, and constant power applied to cold silicon warms it towards the steady state from below. The transient therefore satisfies the same inequality with $P=V^2/R$. Melting at $r$ requires $\Theta(r)\ge\Theta_m$, so

$$r\le\frac{V^2}{2\pi R\,\Theta_m}.$$

For 100 ohm this is 330 nm, weaker than the energy ceiling. The two ceilings are equal near

$$R=\frac{16\ \mathrm{V^2}}{2\pi(7.8\times10^4\ \mathrm{W/m})(175\ \mathrm{nm})}\approx190\ \mathrm{ohm}.$$

For 1000 ohm the power ceiling is 33 nm. Because it relies on the diffusion law, which is strained at such sizes, it is less secure than the energy ceiling, and it errs on the low side. Vibrations of speed $c$ carry at most about $3nk_Bc(T_m-T_0)/4\approx4\times10^{12}$ W/m² away from the melt, and placing this limit in series with diffusion gives roughly 41 nm instead of 33 nm. The real spectrum, with its slow modes, carries only 1.5 to $2\times10^{12}$ W/m², which gives about 50 nm. It also depends on the assumed $k\propto1/T$: tabulated conductivities of pure silicon give $\Theta_m\approx6.2\times10^4$ W/m, which raises this ceiling to about 41 nm and the crossover to about 230 ohm. At large resistance the capacitor still releases 80 pJ, but conduction removes the heat too quickly for a large melt to form.

## Resistance outside the spot

Current leaving a hemisphere of radius $r$ must spread through the surrounding silicon. A shell of thickness $dr'$ has area $2\pi r'^2$, so for uniform resistivity $\rho$ and a distant contact

$$R_{\mathrm{out}}=\int_r^\infty\frac{\rho\,dr'}{2\pi r'^2}=\frac{\rho}{2\pi r}.$$

For $\rho=0.01$ ohm cm, a rough value for heavily doped silicon, and $r=r_{\max}$, this is 91 ohm. While $\rho$ keeps this value, it makes $RC$ about 0.9 ns, far beyond the picosecond scale found above. In the isolated capacitor the current ends on the charge stored under the electrode, tens of micrometres away, and an accumulation layer conducting in parallel can lower the resistance by up to 10 to 20% at the start. The ohmic law is itself strained here. The initial 44 mA means $2\times10^{11}$ A/m² at $r_{\max}$, more than three times what about $4\times10^{18}$ electrons per cm³ can carry at a saturation velocity of $10^5$ m/s. Neutral cold silicon would carry only about 12 mA there. The excess voltage falls close to the spot, where surplus electrons build a field near 1 MV/cm and raise the current to 16 to 20 mA, so that the voltage falls by a factor $e$ in 1.5 to 2 ns; breakdown of the silicon there, and strong heating, add carriers and work the other way.

It also takes energy. If the spot has resistance $R_{\mathrm{in}}$ and both resistances keep a constant ratio, the common current divides the heat in proportion to resistance. The spot receives the fraction $f=R_{\mathrm{in}}/(R_{\mathrm{in}}+R_{\mathrm{out}})$, which by itself can melt at most a hemisphere of radius $f^{1/3}r_{\max}$. This is not a ceiling on the whole melt, because the rest of the heat is densest just outside the spot. For a spot of radius $a$ it is $(1-f)Ea/(2\pi r^4)$ per volume; with $a=48$ nm and $f=0.01$ this reaches $u_m$ out to 96 nm without conduction, whereas $f^{1/3}r_{\max}$ is 38 nm. That example needs a fast discharge: at a constant $\rho=0.01$ ohm cm its resistance is about 335 ohm, $RC$ is about 3 ns, and with conduction the model peaks near 840 K and melts nothing. Heating changes $\rho$ and hence $f$ during the event, so no single value is assigned here. The table assumed $f=1$ and is generous in this respect.

## The real capacitor

For an oxide 4 nm thick with relative permittivity 3.9, 10 pF corresponds to an area of about 1160 µm², a square of side 34 µm. This is a plausible test capacitor, and 4 V falling entirely across the oxide gives a field of 10 MV/cm, in the rough range where good thin oxides break down. Flat-band voltage and band bending reduce this, to about 9.5 MV/cm for an n+ gate on n-type silicon and about 7 MV/cm on p-type silicon in accumulation; a polysilicon gate doped to $10^{20}$ cm⁻³, with band bending of its own, lowers these by a further 0.4 to 0.6 MV/cm. The assumption that a real device breaks most clearly is lossless, instantaneous delivery of heat. With the doping above, spreading resistance alone suggests a discharge of a nanosecond or more. The 100 ohm row of the table does not describe this case. It puts all the heat in the spot, whereas spreading resistance heats the silicon outside, and a 53 nm source would by itself have about 300 ohm of it. If all the resistance is spreading from $r_{\max}$, the heat per volume at the edge of the spot is $E/(2\pi r_{\max}^3)=u_m/3$, less than $u_s$, so at constant $\rho$ that silicon would not reach the melting point even without conduction. Constant $\rho$ does not hold at this current, however: velocity saturation concentrates the voltage, and hence the heat, at the edge of the spot, where it can exceed $u_s$. How much melts in such a device depends on this and on how the resistivity falls as the silicon heats, neither of which is modelled here.

The estimate is therefore most useful for exclusion. The 175 nm ceiling holds for silicon that is liquid at one instant. A mark found afterwards records all silicon that was ever liquid, and if the heating moves, heat from refrozen parts can preheat the rest. Without undercooling, heat released at $T_m$ cannot melt other silicon, so the discharge must still pay at least $u_L$ per volume, which gives a hemisphere of about 209 nm. If a hemispherical silicon melt clearly larger than that were found after such an event, the isolated 10 pF could not have supplied its energy; a supply, additional capacitance or a later event would have to be considered. The rule does not cover materials that melt more cheaply, such as an aluminium gate. A smaller melt is compatible with the budget but does not establish the cause. The numerical output below lists the inputs and the separate corrections.

## Table of computed values

```
Capacitance: 10 pF
Initial voltage: 4 V
Oxide thickness (rough): 4 nm
Oxide relative permittivity (rough): 3.9 (no unit)
Oxide field: 10 MV/cm
Capacitor area: 1158 um2
Room temperature: 300 K
Melting temperature (rough): 1700 K
Silicon atom density (rough): 5e+22 cm^-3
Latent heat per atom (rough): 0.52 eV
Sensible heat per atom: 0.3619 eV
Total price per atom: 0.8819 eV
Stored energy: 80 pJ
Nonlinear discharge, released energy: 80 pJ
Sensible heat density: 2.899 kJ/cm3
Latent heat density: 4.166 kJ/cm3
Total melting energy density: 7.065 kJ/cm3
Atoms melted at the bound: 5.662e+08 atoms
Melted volume at the bound: 0.01132 um3
MAXIMUM MELTED RADIUS: 175.5 nm
Radius from lattice atom count: 175.5 nm
Energy density that would give 170 nm: 7.775 kJ/cm3
Radius heated to melting point, still solid: 236.2 nm
Debye temperature (rough): 640 K
Debye sensible heat per atom: 0.3483 eV
Radius with Debye heat: 176.4 nm
Radius with 10% more sensible heat: 173.2 nm
Radius if 1 V remains on capacitor: 171.8 nm
Radius if half the energy reaches the spot: 139.3 nm
Substrate resistivity (rough): 0.01 ohm cm
Spreading resistance outside r_max: 90.68 ohm
RC time with that resistance: 0.9068 ns
Solid conductivity at 300 K (rough): 150 W/(m K)
Liquid conductivity (rough): 50 W/(m K)
Diffusivity at 300 K: 0.724 cm2/s
Solid diffusivity at melting: 0.128 cm2/s
Time for 10% heat loss, 300 K diffusivity: 1.49 ps
Time for 10% heat loss, hot diffusivity: 8.45 ps
Heat-loss test, numerical fraction: 0.3292 (no unit)
Heat-loss test, formula fraction: 0.3295 (no unit)
Best of tried sources: R; RC; melt radius; source radius; peak T
  0.01 ohm; 0.1 ps; 174.5 nm; 175.5 nm; 1700 K
  1 ohm; 10 ps; 161.5 nm; 175.5 nm; 1700 K
  10 ohm; 100 ps; 139.1 nm; 140.4 nm; 3855 K
  100 ohm; 1000 ps; 97.3 nm; 52.7 nm; 7719 K
```
